# Heat conduction across aligned insulating penny cracks: a numerical check

```python
"""Aligned insulating penny cracks normal to the heat flow.

Result under test: k_eff = k / (1 + 8 c / 3), c = N a^3, when every crack
responds as if alone in the mean flux.
k: matrix conductivity, N: cracks per volume, a: crack radius,
G: matrix gradient carrying the mean flux. Tests use a = G = k = 1.
Cell: one crack in a cylinder of radius b and height 2h, insulated side,
isothermal ends; excess = k/k_eff - 1. Bi = (face conductance) a / k.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import gamma, j0, j1, jv


def field_spheroidal(zeta, mu):
    """Closed temperature field of one crack, oblate coordinates."""
    arccot = np.pi / 2 - np.arctan(zeta)
    return mu * zeta + 2 / np.pi * mu * (1 - zeta * arccot)


def field(r, z):
    """The same field at cylindrical position r, z (z nonzero)."""
    s = r * r + z * z - 1
    root = np.sqrt(s * s + 4 * z * z)
    if s < 0:
        mu = np.sqrt((root - s) / 2)
        zeta = abs(z) / mu
    else:
        zeta = np.sqrt((root + s) / 2)
        mu = abs(z) / zeta
    return field_spheroidal(zeta, np.sign(z) * mu)


# Closed field: heat equation, insulated face, far field.
d = 1e-3
for r, z in [(0.7, 0.4), (1.3, -0.5), (0.4, 0.8)]:
    centre = field(r, z)
    lap = (field(r + d, z) + field(r - d, z) + field(r, z + d)
           + field(r, z - d) - 4 * centre) / d**2
    lap += (field(r + d, z) - field(r - d, z)) / (2 * d * r)
    assert abs(lap) < 1e-4
for r in (0.2, 0.5):
    for side in (1, -1):
        slope = (field(r, side * 2e-4) - field(r, side * 1e-4)) / 1e-4
        assert abs(slope) < 2e-3
assert abs(field(0.0, 50.0) - 50.0) < 1e-3

# Integrated temperature jump from values just above and below the crack.
eps = 1e-8
jump_integral = quad(
    lambda r: 2 * np.pi * r * (field(r, eps) - field(r, -eps)),
    0, 1, epsabs=1e-7, epsrel=1e-7)[0]
assert abs(jump_integral - 8 / 3) < 1e-5

# Averaging identity on the finite spheroid zeta < zeta_out.
zeta_out = 2.0
x, wt = np.polynomial.legendre.leggauss(60)
zz, mm = np.meshgrid((x + 1) * zeta_out / 2, x, indexing="ij")
weights = np.outer(wt * zeta_out / 2, wt)
step = 1e-20
d_zeta = np.imag(field_spheroidal(zz + 1j * step, mm)) / step
d_mu = np.imag(field_spheroidal(zz, mm + 1j * step)) / step
volume_part = 2 * np.pi * np.sum(weights * (
    mm * (1 + zz**2) * d_zeta + zz * (1 - mm**2) * d_mu))
surface_part = 2 * np.pi * (1 + zeta_out**2) * np.sum(
    wt * x * field_spheroidal(zeta_out, x))
assert abs(surface_part - volume_part - jump_integral) < 1e-5

# Positive zeros of J1, refined by Newton iteration.
beta = (np.arange(1, 40001) + 0.25) * np.pi
zeros = beta - 3 / (8 * beta)
for _ in range(4):
    zeros -= j1(zeros) / (j0(zeros) - j1(zeros) / zeros)
assert np.max(np.abs(j1(zeros))) < 1e-10


def solve_cell(b, h, bi=0.0, size=8):
    """Excess resistance and coefficients of upper-face temperature.

    Face temperature = sum_j coef_j (1-r^2)^(j-1/2), found by Galerkin.
    """
    wave = zeros / b
    order = np.arange(1, size + 1)
    transform = np.array([
        2**(j - 0.5) * gamma(j + 0.5) * jv(j + 0.5, wave)
        / wave**(j + 0.5) for j in order])
    mode_weight = (2 * wave / np.tanh(wave * h)
                   / (b**2 * j0(zeros)**2))
    matrix = (transform * mode_weight) @ transform.T
    matrix += bi / (order[:, None] + order[None, :])
    moment = 1 / (2 * order + 1)
    coef = np.linalg.solve(matrix, moment)
    return 2 * (moment @ coef) / (b**2 * h), coef


def density(b, h):
    return 1 / (2 * np.pi * b**2 * h)


# Dilute cells recover the coefficient and the isolated jump profile.
dilute = []
for b in (5.0, 10.0, 20.0):
    excess, coef = solve_cell(b, b)
    dilute.append((b, density(b, b), excess / density(b, b)))
assert abs(dilute[-1][2] / jump_integral - 1) < 1e-3
for r in (0.0, 0.5, 0.8):
    face = sum(q * (1 - r * r)**(j + 0.5) for j, q in enumerate(coef))
    assert abs(face / field(r, eps) - 1) < 3e-3

# Finite face conductance in a dilute cell.
base = solve_cell(20.0, 20.0)[0]
leaks = []
for bi in (0.01, 0.1, 1.0):
    ratio = solve_cell(20.0, 20.0, bi)[0] / base
    estimate = 1 / (1 + 3 * bi / np.pi)
    leaks.append((bi, ratio, estimate))
assert abs(leaks[0][1] - leaks[0][2]) < 1e-4
assert abs(leaks[2][1] / leaks[2][2] - 1) < 0.02

# Worked example, SI units; chosen round parameters.
k = 2.0
thickness = 3e-4
flux = 1e6
radius = 1e-5
number = 1e14
c = number * radius**3
factor = 1 / (1 + 8 * c / 3)
k_eff = k * factor
gradient = flux / k
peak_jump = 2 * field(0.0, eps) * gradient * radius

# Same c, different arrangements.
cells = []
for b in (1.2, 2.0, 3.0):
    h = 1 / (2 * np.pi * b**2 * c)
    excess = solve_cell(b, h)[0]
    coarse = solve_cell(b, h, size=6)[0]
    assert abs(excess / coarse - 1) < 3e-3
    assert 1 / (1 + excess) >= 1 - 1 / b**2
    cells.append((b, 2 * h, excess))
assert cells[0][2] > 8 * c / 3
assert cells[2][2] < 8 * c / 3

print(f"Integrated jump / (G a^3), quadrature: {jump_integral:.5f}")
print(f"Value of 8/3: {8 / 3:.5f}")
print(f"Spheroid surface integral / (G a^3): {surface_part:.5f}")
print(f"Spheroid volume integral / (G a^3): {volume_part:.5f}")
for b, dens, coefficient in dilute:
    print(f"Cell b=h={b:.0f} a: c={dens:.3e}, excess/c={coefficient:.5f}")
for bi, ratio, estimate in leaks:
    print(f"Bi={bi:.2f}: jump ratio solver {ratio:.5f}, "
          f"estimate {estimate:.5f}")
print(f"Matrix conductivity: {k:.3f} W/(m K)")
print(f"Coating thickness: {thickness * 1e3:.2f} mm")
print(f"Heat flux: {flux / 1e6:.2f} MW/m^2")
print(f"Crack radius: {radius * 1e6:.1f} micrometre")
print(f"Crack number density: {number:.2e} m^-3")
print(f"Crack density c: {c:.4f}")
print(f"Resistance excess 8c/3: {8 * c / 3:.4f}")
print(f"Conductivity factor: {factor:.4f}")
print(f"Effective conductivity: {k_eff:.4f} W/(m K)")
print(f"Linear form k(1-8c/3): {k * (1 - 8 * c / 3):.4f} W/(m K)")
print(f"Linear form vanishes at c: {3 / 8:.3f}")
print(f"Matrix gradient G: {gradient:.3e} K/m")
print(f"Temperature drop, no cracks: {gradient * thickness:.1f} K")
print(f"Temperature drop, cracked: {flux * thickness / k_eff:.1f} K")
print(f"Jump at crack centre: {peak_jump:.3f} K")
print(f"Face conductance at Bi=0.01: {0.01 * k / radius:.0f} W/(m^2 K)")
for b, spacing, excess in cells:
    print(f"Cell b={b:.1f} a, layer spacing {spacing:.3f} a: "
          f"excess {excess:.4f}, k_eff {k / (1 + excess):.4f} W/(m K)")
    print(f"  Wall bound on k_eff: {k * (1 - 1 / b**2):.4f} W/(m K)")
print("checks complete")
```

Output:

```
Integrated jump / (G a^3), quadrature: 2.66667
Value of 8/3: 2.66667
Spheroid surface integral / (G a^3): 42.85730
Spheroid volume integral / (G a^3): 40.19063
Cell b=h=5 a: c=1.273e-03, excess/c=2.67391
Cell b=h=10 a: c=1.592e-04, excess/c=2.66775
Cell b=h=20 a: c=1.989e-05, excess/c=2.66718
Bi=0.01: jump ratio solver 0.99054, estimate 0.99054
Bi=0.10: jump ratio solver 0.91304, estimate 0.91283
Bi=1.00: jump ratio solver 0.51680, estimate 0.51153
Matrix conductivity: 2.000 W/(m K)
Coating thickness: 0.30 mm
Heat flux: 1.00 MW/m^2
Crack radius: 10.0 micrometre
Crack number density: 1.00e+14 m^-3
Crack density c: 0.1000
Resistance excess 8c/3: 0.2667
Conductivity factor: 0.7895
Effective conductivity: 1.5789 W/(m K)
Linear form k(1-8c/3): 1.4667 W/(m K)
Linear form vanishes at c: 0.375
Matrix gradient G: 5.000e+05 K/m
Temperature drop, no cracks: 150.0 K
Temperature drop, cracked: 190.0 K
Jump at crack centre: 6.366 K
Face conductance at Bi=0.01: 2000 W/(m^2 K)
Cell b=1.2 a, layer spacing 2.210 a: excess 0.3629, k_eff 1.4674 W/(m K)
  Wall bound on k_eff: 0.6111 W/(m K)
Cell b=2.0 a, layer spacing 0.796 a: excess 0.2065, k_eff 1.6577 W/(m K)
  Wall bound on k_eff: 1.5000 W/(m K)
Cell b=3.0 a, layer spacing 0.354 a: excess 0.1043, k_eff 1.8110 W/(m K)
  Wall bound on k_eff: 1.7778 W/(m K)
checks complete
```
